# Landau coefficients of a ferroelectric from coercive field and remanent polarization

**Question**

I want to model a ferroelectric layer for a transistor gate stack. My starting point is the Landau energy density of a second-order ferroelectric,

$$u(P)=\alpha P^2+\beta P^4-EP ,\qquad \alpha<0<\beta .$$

I have two numbers for a 10 nm film: a remanent polarization of 20 µC/cm² and a coercive field of 1 MV/cm, which I have been told to treat as the intrinsic one. Two numbers should fix two coefficients.

Setting $du/dP=0$ gives $E=2\alpha P+4\beta P^3$. The remanent state has $E=0$, which supplies one equation. For the second I used the fact that the hysteresis loop crosses $P=0$ at the coercive field. But putting $P=0$ and $E=E_c$ into the formula gives $E_c=0$. What is the correct second condition, and how can I check the coefficients once I have them?

**Answer**

The point $(E_c,\,P=0)$ lies on the vertical jump of the loop. During the jump the film is not in equilibrium, so $du/dP=0$ does not hold there. The condition you need belongs to the start of the jump, where the state the film has been following ceases to be an energy minimum.

I assume a uniformly polarized film with one polar axis, at fixed temperature and under fixed mechanical conditions. A film clamped by its substrate and a stress-free one can have different coefficients, so the values found here belong to the film as measured. The intrinsic coercive field $E_c>0$ is the field magnitude at which such a uniform state loses its stability. $P_r>0$ is the magnitude of the polarization at zero field.

**The remanent state**

Equilibrium requires

$$\frac{du}{dP}=2\alpha P+4\beta P^3-E=0
\quad\Rightarrow\quad E(P)=2\alpha P+4\beta P^3 .\tag{1}$$

At $E=0$ this factors into $2P(\alpha+2\beta P^2)=0$. Besides $P=0$ there are the solutions $P=\pm P_r$, with

$$P_r^2=-\frac{\alpha}{2\beta}. \tag{2}$$

The curvature of the energy tells which of them are stable:

$$\frac{d^2u}{dP^2}=2\alpha+12\beta P^2 . \tag{3}$$

At $P=0$ it is $2\alpha<0$, a maximum. At $P=\pm P_r$, equation (2) gives $12\beta P_r^2=-6\alpha$, so the curvature is $2\alpha-6\alpha=-4\alpha>0$, a minimum. The film therefore rests at $+P_r$ or $-P_r$.

**The end of the branch**

Start at $+P_r$ and apply a slowly growing negative field. Differentiating (1) gives $dE/dP=2\alpha+12\beta P^2$, which is the curvature (3). While the curvature is positive, $P$ falls smoothly as $E$ falls. The minimum disappears when the curvature reaches zero, at $P=+P_c$:

$$2\alpha+12\beta P_c^2=0
\quad\Rightarrow\quad P_c^2=-\frac{\alpha}{6\beta}=\frac{P_r^2}{3},
\qquad P_c=\frac{P_r}{\sqrt3}. \tag{4}$$

The polarization is still positive here, although the field is negative. To find that field, use (4) to replace one factor $P_c^2$ in the cubic term:

$$4\beta P_c^3=4\beta P_c\left(-\frac{\alpha}{6\beta}\right)=-\frac{2}{3}\alpha P_c .$$

Hence

$$E(P_c)=2\alpha P_c-\frac23\alpha P_c=\frac43\,\alpha P_c
=-\frac{4|\alpha|P_r}{3\sqrt3}.$$

The minus sign appears because $\alpha<0$. By definition this field is $-E_c$, so

$$E_c=\frac{4|\alpha|P_r}{3\sqrt3}. \tag{5}$$

Equation (1) is odd in $P$, so the lower branch ends at $P=-P_c$, $E=+E_c$.

**Solving for the coefficients**

Equation (5) contains one unknown:

$$|\alpha|=\frac{3\sqrt3}{4}\frac{E_c}{P_r}
\quad\Rightarrow\quad
\boxed{\alpha=-\frac{3\sqrt3}{4}\frac{E_c}{P_r}} .$$

Equation (2) then gives $\beta=-\alpha/(2P_r^2)$, or

$$\boxed{\beta=\frac{3\sqrt3}{8}\frac{E_c}{P_r^3}} .$$

Each step has one solution, so within this model the pair is unique. If your simulator writes the energy as $\tfrac12aP^2+\tfrac14bP^4-EP$, comparison of terms gives $a=2\alpha$ and $b=4\beta$.

For small relative errors in the data,

$$\frac{\delta\alpha}{\alpha}=\frac{\delta E_c}{E_c}-\frac{\delta P_r}{P_r},\qquad
\frac{\delta\beta}{\beta}=\frac{\delta E_c}{E_c}-3\,\frac{\delta P_r}{P_r}.$$

The quartic coefficient is thus three times as sensitive to the remanence as to the coercive field.

**Your film**

In SI units $E_c=1.0\times10^8$ V/m and $P_r=0.20$ C/m². With $3\sqrt3/4=1.299$ and $3\sqrt3/8=0.6495$,

$$\alpha=-1.299\times\frac{1.0\times10^8}{0.20}=-6.50\times10^8\ \text{m/F},$$

$$\beta=0.6495\times\frac{1.0\times10^8}{(0.20)^3}=8.12\times10^9\ \text{m}^5/(\text{F\,C}^2).$$

The product $E\,dP$ is an energy density in Gaussian units as well, so the boxed formulas keep their form there. The Gaussian values are $\alpha=-0.0723$, which is dimensionless, and $\beta=1.01\times10^{-11}$ cm³/erg.

**Reconstructing the S-shaped curve**

Insert both coefficients into (1) and write $p=P/P_r$:

$$2\alpha P=-\frac{3\sqrt3}{2}E_c\,p,\qquad
4\beta P^3=+\frac{3\sqrt3}{2}E_c\,p^3,$$

$$\frac{E}{E_c}=\frac{3\sqrt3}{2}\,(p^3-p). \tag{6}$$

The curve must have zeros at $p=0,\pm1$ and turning points of height $\pm E_c$ at $p=\mp1/\sqrt3$. Work out two points from the numerical coefficients. At $P=0.1155$ C/m², which is $P_r/\sqrt3$,

$$2\alpha P=-1.50\times10^8\ \text{V/m},\qquad 4\beta P^3=+0.50\times10^8\ \text{V/m},$$

and the sum is $-1.00$ MV/cm. At $P=0.20$ C/m² the two terms are $-2.60\times10^8$ and $+2.60\times10^8$ V/m, and the field vanishes. Both input data are recovered. More points follow; the other half of the curve has both signs reversed.

| $P$ (µC/cm²) | $E$ (MV/cm) |
|---:|---:|
| 0 | 0 |
| 5.0 | −0.609 |
| 10.0 | −0.974 |
| 11.5 | −1.000 |
| 15.0 | −0.852 |
| 20.0 | 0 |
| 23.1 | +1.000 |
| 25.0 | +1.827 |

Between the turning points the slope $dE/dP$ is negative. These states are energy maxima at fixed field, so a field-controlled sweep jumps across them.

The landing point of the jump follows from the cubic. At $E=+E_c$ two equilibria merge at $P=-P_c$, so (1) has a double root there. A cubic without a $P^2$ term has roots that add up to zero, so the third root is $+2P_c=2P_r/\sqrt3=23.1$ µC/cm². The jump runs from $-11.5$ to $+23.1$ µC/cm² and crosses $P=0$ on the way. That crossing is the point you tried to use.

Stability can be checked separately from the turning-point algebra. Let the film relax downhill in energy, with $dP/dt$ proportional to $-du/dP$, starting from $+P_r$ at a constant field. At $-0.99E_c$ it settles at $P=0.624P_r$, still on the upper branch. At $-1.01E_c$ it reverses and settles at $-1.156P_r$. The numerical output below contains this test and the points of the curve.

Reconstruction checks the algebra and the arithmetic. It does not reveal a wrong unit conversion of the input data if the same conversion is used to read the curve. Nor can it show that the material obeys the model, because any positive pair $(E_c,P_r)$ yields a perfect S-curve.

**A third measurement that can test the model**

The small-signal susceptibility at remanence is the inverse of the curvature there:

$$\left.\frac{dP}{dE}\right|_{P_r}=\frac{1}{4|\alpha|}=\frac{P_r}{3\sqrt3\,E_c}.$$

For your film this is $43.5\,\varepsilon_0$. It was not used in the fit, so a measured value can contradict the model. The measured permittivity also contains a linear background from electrons and non-polar lattice modes. With a background permittivity of 10, chosen for illustration, the prediction is about 53.

A sixth-order term is one way for the model to fail. Suppose the energy also contains $\gamma P^6$ with $\gamma P_r^2/\beta=0.1$, and hold $E_c$ and $P_r$ fixed. Then the magnitude of $\alpha$ is 4% smaller and $\beta$ is 17% smaller than the values found above. The two loop data cannot distinguish these descriptions, and they cannot prove that the transition is second order.

**What changes in a gate stack**

Put a linear dielectric of thickness $t_i$ and relative permittivity $\varepsilon_i$ in series with the ferroelectric of thickness $t_f$. Assume uniform polarization and no free or trapped charge at the interface. The displacement is then continuous. Approximating it by $P$ in the ferroelectric gives a dielectric field $P/(\varepsilon_0\varepsilon_i)$. The voltage is the sum of the two drops:

$$V=t_f\,(2\alpha P+4\beta P^3)+t_i\frac{P}{\varepsilon_0\varepsilon_i}.$$

Dividing by $t_f$ gives the apparent field

$$\frac{V}{t_f}=2\left(\alpha+\frac k2\right)P+4\beta P^3,\qquad
k=\frac{t_i}{t_f\,\varepsilon_0\varepsilon_i}. \tag{7}$$

A series layer therefore shifts the apparent quadratic coefficient by $k/2$ and leaves the quartic one alone. Take a dead layer 0.5 nm thick with permittivity 30 at the electrode of your film. The apparent coercive field drops to 0.79 MV/cm and the apparent remanence to 18.5 µC/cm². The boxed formulas applied to those data would give $\alpha=-5.55\times10^8$ m/F, which is 14.5% too small in magnitude, together with the correct $\beta$. These figures neglect the linear background of the ferroelectric. With a background permittivity of 10, and the remanence read from the total charge at zero voltage, $\alpha$ would come out 11% too small in magnitude and $\beta$ 7% too large. At the apparent remanence the dead layer carries a field of about 7 MV/cm, above the rough breakdown field of 4 MV/cm used below for the film itself. In a real film, leakage or trapped charge may therefore screen part of the polarization and make the shift smaller.

The slope of (7) is $2\alpha+k+12\beta P^2$. If $k>2|\alpha|$, it is positive for every $P$, and one state remains at $V=0$, namely $P=0$. The hysteresis of the uniform model is then gone. The thickness at which this happens is

$$t_i=2|\alpha|\,t_f\,\varepsilon_0\varepsilon_i .$$

For silicon dioxide with $\varepsilon_i=3.9$ and your 10 nm film, this is 0.45 nm. Equation (7) neglects the linear background of the ferroelectric; a background permittivity of 10 would raise this thickness to 0.51 nm. The semiconductor adds a further voltage drop, which is not included here. These thicknesses hold only for uniform polarization. A real film can split into lateral domains, whose stray field costs less energy than that of a uniform state. Add a gradient energy $\tfrac12 g|\nabla P|^2$ with a chosen $g=10^{-9}$ J m³/C², keep the background of 10, and take 0.55 nm of silicon dioxide. The state $P=0$ is then stable against uniform polarization but unstable against a modulation of period about 14 nm. With $g=10^{-10}$ J m³/C² it stays unstable even at 2 nm. The thickness above therefore does not guarantee a single, domain-free state in a real stack.

The same estimate shows why your two data should come from a capacitor with metal electrodes. To hold 20 µC/cm² without screening charge, a silicon dioxide layer would need a field of 58 MV/cm, against a rough breakdown field of 10 MV/cm. If a real stack with such an interlayer retains that polarization, charge not included in (7) must be screening most of it.

**Temperature**

In the mean-field picture $\alpha$ is proportional to $T-T_C$ and $\beta$ is constant. Equation (2) gives $P_r\propto|\alpha|^{1/2}$, and (5) then gives $E_c\propto|\alpha|^{3/2}$. Both vanish at the Curie temperature $T_C$, while $E_c/P_r^3=8\beta/(3\sqrt3)$ stays fixed.

With a chosen $T_C$ of 700 K, going from 300 K to 398 K multiplies $\alpha$ by 0.755. The coercive field falls to 0.66 MV/cm and the remanence to 17.4 µC/cm². The size of the change depends on $T_C$: with 1000 K instead, the coercive field would fall only to 0.80 MV/cm. For a device at 125 °C it is safer to extract $\alpha$ from a loop measured at that temperature.

**How this compares with real films**

Your numbers are rough typical values for hafnium zirconium oxide capacitors about 10 nm thick. The assumption most in doubt is that the loop's coercive field is intrinsic. Real films can reverse by nucleating domains and moving their walls, at fields below the one that destabilizes a uniform state. Both coefficients are proportional to $E_c$ at fixed $P_r$. If the intrinsic field were 2 MV/cm, they would double to $\alpha=-1.30\times10^9$ m/F and $\beta=1.62\times10^{10}$ m⁵/(F C²). The susceptibility at remanence would halve to $21.7\,\varepsilon_0$, or a permittivity of about 32 with the same background of 10. Such films have a measured permittivity of roughly 30. That would fit a larger intrinsic field, but it does not establish one, since a sixth-order term in the energy would change the predicted value, and dead layers and misoriented grains affect the measured one. For example, an energy with negative $\beta$ and $\gamma P_r^2/\beta=-0.69$, fitted to the same $P_r$ and to $E_c=1$ MV/cm, gives a susceptibility of $21.5\,\varepsilon_0$ and fits the measured permittivity equally well.

Thermal activation lowers the switching field even without domain walls. The zero-field barrier density is the energy difference between $P=0$ and $P=P_r$. From (2), $u(P_r)=\alpha P_r^2+\beta P_r^4=-\alpha^2/(4\beta)$, so the barrier is $\alpha^2/(4\beta)=81$ meV/nm³. For a uniformly reversing cube of side 10 nm at 300 K this amounts to about 3100 $k_BT$. With an attempt rate of $10^{12}$ s⁻¹ and a dwell time of 1 ms, a barrier of 20.7 $k_BT$ can be crossed. The applied field lowers the barrier to that height at $0.96E_c$. For a column of square cross-section, 3 nm wide, through the same film, the corresponding field is $0.82E_c$; a round column of the same width gives $0.79E_c$. Wall energy and coupling to the surroundings are left out, so these figures indicate a trend with volume and do not predict a nucleation field.

Two smaller points concern the measurement itself. With a background permittivity of 10, the linear charge at $E_c$ is 0.89 µC/cm², or 7.7% of the polarization at the turning point. Subtract it before comparing a measured charge curve with (6). At 1 MV/cm the film is at about a quarter of a rough breakdown field of 4 MV/cm; an intrinsic field of 2 MV/cm would bring it to half.

## Computed results

```
Input remanent polarization: 20.0 uC/cm2
Input intrinsic coercive field: 1.00 MV/cm
Input film thickness: 10.0 nm
alpha: -6.4952e+08 m/F
beta: 8.1190e+09 m^5/(F C^2)
alpha, Gaussian: -0.07227 (dimensionless)
beta, Gaussian: 1.0051e-11 cm^3/erg
Coercive field read back: 1.000000 MV/cm
Remanence read back: 20.00000 uC/cm2
Fold polarization: 11.547 uC/cm2
Worst relative round-trip error, 3 other cases: 2.0e-08
S-curve: P/Pr, P in uC/cm2, E in MV/cm
  0.0000    0.000    0.0000
  0.2500    5.000   -0.6089
  0.5000   10.000   -0.9743
  0.5774   11.547   -1.0000
  0.7500   15.000   -0.8525
  1.0000   20.000    0.0000
  1.1547   23.094    1.0000
  1.2500   25.000    1.8268
Equilibria at 0.999 Ec and 1.001 Ec: 3, 1
Relaxed P/Pr at -0.99 Ec and -1.01 Ec: 0.624, -1.156
Landing polarization after jump at +Ec: 23.094 uC/cm2
Susceptibility at remanence / eps0: 43.5
If intrinsic Ec is doubled: alpha -1.299e+09 m/F, beta 1.624e+10 m^5/(F C^2)
  susceptibility at remanence / eps0: 21.7
Sixth-order term, gamma Pr^2/beta = 0.1: alpha changes -4.3 %, beta -16.8 %
Dead layer 0.5 nm, permittivity 30: apparent Ec 0.791 MV/cm, Pr 18.49 uC/cm2
  apparent alpha -5.554e+08 m/F (-14.5 %)
Background charge at Ec, permittivity 10: 0.89 uC/cm2 (7.7 % of fold P)
From 300 K to 398 K, chosen Curie temperature 700 K: alpha factor 0.755
  Ec 0.656 MV/cm, Pr 17.37 uC/cm2
Zero-field barrier density: 81.1 meV/nm3
Attempt rate 1e+12 1/s, dwell 1 ms: barrier crossed 20.7 kT
  width 10 nm: zero-field barrier 3136 kT, reversal at 0.964 Ec
  width 3 nm: zero-field barrier 282 kT, reversal at 0.821 Ec
Ec / rough film breakdown field (4 MV/cm): 0.25
Unscreened SiO2 field at Pr: 57.9 MV/cm (rough breakdown 10 MV/cm)
SiO2 thickness that removes uniform bistability: 0.449 nm
```
